# Hydrogenic stability: why Heisenberg's variance inequality fails and what proves it: a numerical check

```python
# Result under test (hartree atomic units), H = p^2/2 - Z/r, T = <p^2>/2, I = <1/r>, E = T - Z I,
# var = <r^2> - |<r>|^2.  Heisenberg: T >= K_H = 9/(8 var), T >= K_c = sum_i 1/(8 var_i).
# Split state psi = sqrt(w) g_a(r) + e^{i phi} sqrt(1-w) g_b(r - L e_z), phi = pi/2,
# g_s = (pi s^2)^(-3/4) exp(-r^2/(2 s^2)).  As a -> 0: E_H = K_H - Z I and E_c = K_c - Z I go
# to -infinity while var stays bounded below and the true E rises as 3w/(4a^2).
# Stability follows from ||grad psi + lam F psi||^2 = <p^2> + lam^2 <F^2> - lam <div F>
# with F = r/|r|, giving I^2 <= <p^2> and E >= -Z^2/2.  kappa = sqrt(var) * I.
import numpy as np
import sympy as sp
from scipy.special import erf
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar, brentq
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
SQPI = np.sqrt(np.pi)
close = lambda u, v, tol=1e-8: abs(u - v) <= tol * max(1.0, abs(u), abs(v))

# symbolic divergences of F = r_vec / |r|^k
x, y, z = sp.symbols("x y z", positive=True)
rr = sp.sqrt(x**2 + y**2 + z**2)
for k, expected in ((0, 3), (1, 2 / rr), (2, 1 / rr**2)):
    assert sp.simplify(sum(sp.diff(c / rr**k, c) for c in (x, y, z)) - expected) == 0

# symbolic moments of the 1s function exp(-Z r)
r_, Z_ = sp.symbols("r Z", positive=True)
f = sp.exp(-Z_ * r_)
rad = lambda g: sp.integrate(g * r_**2, (r_, 0, sp.oo)) / sp.integrate(f**2 * r_**2, (r_, 0, sp.oo))
r2_1s, I_1s, p2_1s = rad(f**2 * r_**2), rad(f**2 / r_), rad(sp.diff(f, r_)**2)
EH_1s = sp.simplify(sp.Rational(9, 8) / r2_1s - Z_ * I_1s)
assert sp.simplify(r2_1s - 3 / Z_**2) == 0 and sp.simplify(I_1s - Z_) == 0
assert sp.simplify(p2_1s - I_1s**2) == 0 and sp.simplify(EH_1s + 5 * Z_**2 / 8) == 0

# psi and its gradient; axial symmetry lets us work in the half plane y = 0, where d/dy psi = 0
X, Zc, a_, b_, L_, w_, ph_ = sp.symbols("X Zc a b L w ph", real=True)
gauss = lambda s, z0: (sp.pi * s**2)**sp.Rational(-3, 4) * sp.exp(-(X**2 + (Zc - z0)**2) / (2 * s**2))
psi_s = sp.sqrt(w_) * gauss(a_, 0) + sp.exp(sp.I * ph_) * sp.sqrt(1 - w_) * gauss(b_, L_)
psi_f = sp.lambdify((X, Zc, a_, b_, L_, w_, ph_),
                    [psi_s, sp.diff(psi_s, X), sp.diff(psi_s, Zc)], "numpy", cse=True)
GX, GW = np.polynomial.legendre.leggauss(10)

def panels(edges):
    lo, hi = edges[:-1, None], edges[1:, None]
    return ((lo + hi) / 2 + (hi - lo) / 2 * GX).ravel(), ((hi - lo) / 2 * GW).ravel()

TH, WTH = panels(np.linspace(0, np.pi, 21))

def quad_state(a, b, L, w, Z, phi=np.pi / 2, lam=None):
    edges = np.unique(np.concatenate([a * np.linspace(0, 8, 17), np.arange(0, L + 9.01 * b, b / 2)]))
    r, wr = panels(edges)
    R, s, c = r[:, None], np.sin(TH)[None, :], np.cos(TH)[None, :]
    W = 2 * np.pi * (wr * r**2)[:, None] * (WTH * np.sin(TH))[None, :]
    psi, dx, dz = psi_f(R * s, R * c, a, b, L, w, phi)
    rho = W * abs(psi)**2
    n = rho.sum()
    m = dict(norm=n, I=(rho / R).sum() / n, I2=(rho / R**2).sum() / n, r2=(rho * R**2).sum() / n)
    m["vx"] = (rho * (R * s)**2).sum() / n / 2
    m["vz"] = (rho * (R * c)**2).sum() / n - ((rho * R * c).sum() / n)**2
    m["var"] = 2 * m["vx"] + m["vz"]
    m["T"] = (W * (abs(dx)**2 + abs(dz)**2)).sum() / n / 2
    m["pz"] = (W * np.imag(np.conj(psi) * dz)).sum() / n
    if lam is not None:
        m["sq"] = [(W * (abs(dx + lam * R**(1 - k) * s * psi)**2
                         + abs(dz + lam * R**(1 - k) * c * psi)**2)).sum() / n for k in (0, 1, 2)]
    return energies(m, Z)

def energies(m, Z):
    m["KH"], m["Kc"] = 9 / (8 * m["var"]), 2 / (8 * m["vx"]) + 1 / (8 * m["vz"])
    m["EH"], m["Ec"], m["E"] = m["KH"] - Z * m["I"], m["Kc"] - Z * m["I"], m["T"] - Z * m["I"]
    m["kappa"] = np.sqrt(m["var"]) * m["I"]
    return m

def closed_form(a, b, L, w, Z):
    vx = (w * a * a + (1 - w) * b * b) / 2
    lump = erf(L / b) / L if L > 0 else 2 / (b * SQPI)
    return energies(dict(norm=1.0, vx=vx, vz=vx + w * (1 - w) * L * L,
                         var=1.5 * (w * a * a + (1 - w) * b * b) + w * (1 - w) * L * L,
                         I=2 * w / (a * SQPI) + (1 - w) * lump,
                         T=0.75 * (w / a**2 + (1 - w) / b**2)), Z)

# closed forms against quadrature, with overlap, without, and concentric
for args in ((0.8, 1.3, 1.0, 0.3, 2.0), (0.05, 1.0, 10.0, 0.5, 1.0), (0.2, 1.5, 0.0, 0.7, 3.0)):
    q, cf = quad_state(*args), closed_form(*args)
    assert all(close(q[k], cf[k]) for k in cf)
assert abs(quad_state(0.8, 1.3, 1.0, 0.3, 2.0, phi=0.0)["norm"] - 1) > 0.1  # the factor i matters
q = quad_state(0.7, 1.0, 2.0, 1.0, 1.0)
assert close(q["T"], q["KH"])  # a single Gaussian saturates Heisenberg

# master identity and inequalities on random states with arbitrary relative phase
rng = np.random.default_rng(1)
for _ in range(12):
    a, b, L, w = rng.uniform(0.05, 2), rng.uniform(0.6, 2), rng.uniform(0, 5), rng.uniform(0.1, 0.9)
    phi, Z, lam = rng.uniform(0, 2 * np.pi), rng.uniform(0.5, 4), rng.uniform(0.2, 3)
    q = quad_state(a, b, L, w, Z, phi, lam)
    p2 = 2 * q["T"]
    assert close(q["sq"][0], p2 + lam**2 * q["r2"] - 3 * lam)
    assert close(q["sq"][1], p2 + lam**2 - 2 * lam * q["I"])
    assert close(q["sq"][2], p2 + (lam**2 - lam) * q["I2"])
    assert (p2 - q["pz"]**2) * q["var"] >= 2.25 and q["T"] >= q["Kc"] >= q["KH"] * (1 - 1e-12)
    assert q["I"] >= q["r2"]**-0.5 and q["I"]**2 <= p2 and q["E"] >= -Z**2 / 2
    assert q["I"]**2 <= q["I2"] <= 4 * p2

def ground_fd(Z, l):  # radial finite differences; the error is about (Z h)^2 Z^2 / 8 for l = 0
    h = 0.005 / Z
    r = h * np.arange(1, 14001)
    return eigh_tridiagonal(1 / h**2 + l * (l + 1) / (2 * r**2) - Z / r, np.full(r.size - 1, -0.5 / h**2),
                            select="i", select_range=(0, 0), eigvals_only=True)[0]

def argmin(fun, lo, hi, tol=1e-9):
    res = minimize_scalar(fun, bounds=(lo, hi), method="bounded", options={"xatol": tol})
    return res.x, res.fun

for Z in (3.0, 1.0):
    levels = [ground_fd(Z, l) for l in (0, 1, 2)]
    E0 = min(levels)
    assert E0 == levels[0] and abs(E0 / Z**2 + 0.5) < 1e-5
    Rn, En = argmin(lambda R: 9 / (8 * R * R) - Z / R, 0.05, 20)
    assert close(Rn, 9 / (4 * Z), 1e-6) and close(En, -2 * Z**2 / 9) and En > E0
    TH_min, E_hardy = argmin(lambda T: T - 2 * Z * np.sqrt(2 * T), 1e-3, 100)
    assert close(E_hardy, -2 * Z**2) and E_hardy < E0

# dilation minimum of E_H by quadrature of rescaled states
_, Edil = argmin(lambda u: quad_state(0.8 * np.exp(u), 1.3 * np.exp(u), np.exp(u), 0.3, 2.0)["EH"], -3, 2, 1e-6)
assert close(Edil, -(2 / 9) * 4 * closed_form(0.8, 1.3, 1.0, 0.3, 2.0)["kappa"]**2)

# small-core limits; corrections are of relative order a times a constant of order one
for b, L, w, Z in ((1.0, 10.0, 0.5, 1.0), (1.0, 0.0, 0.5, 1.0), (1.5, 4.0, 0.2, 3.0)):
    a = 1e-4
    q, lim = quad_state(a, b, L, w, Z), -2 * Z * w / SQPI
    var0 = 1.5 * (1 - w) * b * b + w * (1 - w) * L * L
    assert q["var"] >= var0 * (1 - 1e-10) and q["EH"] <= 9 / (8 * var0) + lim / a
    assert abs(a * q["EH"] / lim - 1) < 1e-3 and abs(a * q["Ec"] / lim - 1) < 1e-3
    assert abs(a * a * q["E"] / (0.75 * w) - 1) < 1e-3

# worked example
Z, w, b, L = 1.0, 0.5, 1.0, 10.0
print(f"inputs: Z = {Z:g}, w = {w:g}, b = {b:g} bohr, L = {L:g} bohr; 1 hartree = {EV:.4f} eV")
print(f"ground energy, finite differences: {E0:.5f} hartree = {E0*EV:.3f} eV")
print(f"naive minimum: R = {Rn:.4f} bohr, E = {En:.5f} hartree = {En*EV:.3f} eV")
print(f"Hardy bound: {E_hardy:.4f} hartree")
v1, i1 = float(r2_1s.subs(Z_, Z)), float(I_1s.subs(Z_, Z))
print(f"1s: <r^2> = {v1:.4f} bohr^2, I = {i1:.4f} 1/bohr, 1/sqrt<r^2> = {v1**-0.5:.4f} 1/bohr")
print(f"1s: E_H = {float(EH_1s.subs(Z_, Z)):.4f} hartree, kappa = {np.sqrt(v1)*i1:.4f}")
var0 = 1.5 * (1 - w) * b * b + w * (1 - w) * L * L
print(f"variance floor = {var0:.4f} bohr^2, K_H ceiling = {9/(8*var0):.5f} hartree")
print(f"lump part of I = {(1-w)*erf(L/b)/L:.5f} 1/bohr, lump part of T = {0.75*(1-w)/b**2:.4f} hartree")
print(f"limits: a E_H -> {-2*Z*w/SQPI:.5f} hartree bohr, a^2 E -> {0.75*w:.4f} hartree bohr^2")
for a in (1.0, 0.1, 0.01, 0.001):
    q, cf = quad_state(a, b, L, w, Z, lam=Z), closed_form(a, b, L, w, Z)
    assert all(close(q[k], cf[k]) for k in cf)
    assert close(q["E"] + Z**2 / 2, q["sq"][1] / 2) and q["EH"] < E0 < q["E"]
    print(f"a = {a:g} bohr: var = {q['var']:.4f}, var_x = {q['vx']:.5f}, var_z = {q['vz']:.4f} bohr^2")
    print(f"  I = {q['I']:.4f}, sqrt(2T) = {np.sqrt(2*q['T']):.4f} 1/bohr, kappa = {q['kappa']:.3f}")
    print(f"  K_H = {q['KH']:.5f}, K_c = {q['Kc']:.5f}, T = {q['T']:.4f} hartree")
    print(f"  E_H = {q['EH']:.4f}, E_c = {q['Ec']:.4f}, E = {q['E']:.4f} hartree")
print(f"a = {a:g} bohr: E_H = {q['EH']*EV:.0f} eV, E = {q['E']*EV:.4e} eV")
a_cross = brentq(lambda s: closed_form(s, b, L, w, Z)["EH"] + Z**2 / 2, 0.1, 5, xtol=1e-13)
assert close(quad_state(a_cross, b, L, w, Z)["EH"], -Z**2 / 2)
print(f"E_H crosses -Z^2/2 at a = {a_cross:.4f} bohr")
a_best, E_best = argmin(lambda s: quad_state(s, b, L, w, Z)["E"], 0.3, 4, 1e-6)
core = -4 * w * Z**2 / (3 * np.pi)
assert close(a_best, 3 * SQPI / (4 * Z), 1e-4)
assert close(E_best, core + (1 - w) * (0.75 / b**2 - Z * erf(L / b) / L))
print(f"best core: a = {a_best:.4f} bohr, core part = {core:.5f}, E = {E_best:.5f} hartree")
q = quad_state(0.001, b, 0.0, w, Z)
assert q["EH"] < E0 < q["E"]
print(f"concentric L = 0, a = 0.001 bohr: var = {q['var']:.4f} bohr^2, I = {q['I']:.4f} 1/bohr")
print(f"  K_H = {q['KH']:.4f}, E_H = {q['EH']:.4f}, E = {q['E']:.4f} hartree")
print("all tests passed")
```

Running it gives:

```
inputs: Z = 1, w = 0.5, b = 1 bohr, L = 10 bohr; 1 hartree = 27.2114 eV
ground energy, finite differences: -0.50000 hartree = -13.606 eV
naive minimum: R = 2.2500 bohr, E = -0.22222 hartree = -6.047 eV
Hardy bound: -2.0000 hartree
1s: <r^2> = 3.0000 bohr^2, I = 1.0000 1/bohr, 1/sqrt<r^2> = 0.5774 1/bohr
1s: E_H = -0.6250 hartree, kappa = 1.7321
variance floor = 25.7500 bohr^2, K_H ceiling = 0.04369 hartree
lump part of I = 0.05000 1/bohr, lump part of T = 0.3750 hartree
limits: a E_H -> -0.56419 hartree bohr, a^2 E -> 0.3750 hartree bohr^2
a = 1 bohr: var = 26.5000, var_x = 0.50000, var_z = 25.5000 bohr^2
  I = 0.6142, sqrt(2T) = 1.2247 1/bohr, kappa = 3.162
  K_H = 0.04245, K_c = 0.50490, T = 0.7500 hartree
  E_H = -0.5717, E_c = -0.1093, E = 0.1358 hartree
a = 0.1 bohr: var = 25.7575, var_x = 0.25250, var_z = 25.2525 bohr^2
  I = 5.6919, sqrt(2T) = 8.7034 1/bohr, kappa = 28.887
  K_H = 0.04368, K_c = 0.99505, T = 37.8750 hartree
  E_H = -5.6482, E_c = -4.6968, E = 32.1831 hartree
a = 0.01 bohr: var = 25.7501, var_x = 0.25002, var_z = 25.2500 bohr^2
  I = 56.4690, sqrt(2T) = 86.6069 1/bohr, kappa = 286.549
  K_H = 0.04369, K_c = 1.00485, T = 3750.3750 hartree
  E_H = -56.4253, E_c = -55.4641, E = 3693.9060 hartree
a = 0.001 bohr: var = 25.7500, var_x = 0.25000, var_z = 25.2500 bohr^2
  I = 564.2396, sqrt(2T) = 866.0258 1/bohr, kappa = 2863.203
  K_H = 0.04369, K_c = 1.00495, T = 375000.3750 hartree
  E_H = -564.1959, E_c = -563.2346, E = 374436.1354 hartree
a = 0.001 bohr: E_H = -15353 eV, E = 1.0189e+07 eV
E_H crosses -Z^2/2 at a = 1.1465 bohr
best core: a = 1.3293 bohr, core part = -0.21221, E = 0.11279 hartree
concentric L = 0, a = 0.001 bohr: var = 0.7500 bohr^2, I = 564.7538 1/bohr
  K_H = 1.5000, E_H = -563.2538, E = 374435.6212 hartree
all tests passed
```
